# Confinement and strain shifts for a 10 nm electron box: a program that tests the result

```python
"""Confinement versus strain shift for an electron in a small strained dot.

Result under test: a hard-walled box of side L gives, per dimension,
E1 = pi^2 hbar^2 / (2 m L^2); a misfit f shifts the conduction edge by
dE = a_c * tr(strain), with tr(strain) = -2 f (1 - C12/C11) for a layer
and for any dot shape in an isotropic medium of equal moduli.
m: effective mass; a_c: deformation potential; C11, C12, C44: moduli.
Energies are in eV, lengths in nm, moduli in GPa unless labelled.
Material parameters are round, rough values for an InAs-in-GaAs regime.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

side = 10.0
mass_ratio = 0.06
misfit = 0.07
a_c = -5.0
dot_moduli = (85.0, 45.0, 40.0)
matrix_moduli = (120.0, 55.0, 60.0)
bare_offset = 0.9
strained_gap = 0.7
temperature = 300.0

# hbar^2/(2m) in eV nm^2
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18


def box_energy(length):
    return kinetic * (np.pi / length)**2


def grid_energies_1d(length, points=999, count=2):
    h = length / (points + 1)
    return eigh_tridiagonal(np.full(points, 2 * kinetic / h**2),
                            np.full(points - 1, -kinetic / h**2),
                            select='i', select_range=(0, count - 1))[0]


# Confinement: finite differences against the half-wave formula
E1 = box_energy(side)
levels_1d = grid_energies_1d(side)
assert np.allclose(levels_1d, [E1, 4 * E1], rtol=1e-4)

points = 19
h = side / (points + 1)
second = diags([-1, 2, -1], [-1, 0, 1], shape=(points, points)) * kinetic / h**2
one = identity(points)
H_cube = (kron(kron(second, one), one) + kron(kron(one, second), one)
          + kron(kron(one, one), second)).tocsc()
levels_3d = np.sort(eigsh(H_cube, k=4, sigma=0, which='LM',
                          return_eigenvectors=False))
# second-order grid error is below one per cent at this spacing
assert np.allclose(levels_3d, E1 * np.array([3, 6, 6, 6]), rtol=0.01)

# Layer strain: minimum of elastic energy over the free normal strain
C11, C12, C44 = dot_moduli


def layer_energy(ezz):
    exx = -misfit
    return 0.5 * C11 * (2 * exx**2 + ezz**2) + C12 * (exx**2 + 2 * exx * ezz)


ezz_numeric = minimize_scalar(layer_energy).x
ezz = 2 * misfit * C12 / C11
trace_layer = -2 * misfit * (1 - C12 / C11)
assert abs(ezz_numeric - ezz) < 1e-6
assert abs(-2 * misfit + ezz_numeric - trace_layer) < 1e-6
shift = a_c * trace_layer


def embedded_trace(moduli, cells, period=64):
    """Elastic strain trace of an embedded box, from force balance."""
    c11, c12, c44 = moduli
    freq = np.fft.fftfreq(period) * period
    k = np.stack(np.meshgrid(freq, freq, freq, indexing='ij'), axis=-1)
    k2 = np.sum(k**2, axis=-1)
    acoustic = (c12 + c44) * k[..., :, None] * k[..., None, :]
    for i in range(3):
        acoustic[..., i, i] = c11 * k[..., i]**2 + c44 * (k2 - k[..., i]**2)
    acoustic[0, 0, 0] = np.eye(3)
    stress = (c11 + 2 * c12) * misfit
    w = np.linalg.solve(acoustic, stress * k[..., None])[..., 0]
    response = np.sum(k * w, axis=-1)
    # zero wave vector: directional mean, as for an isolated dot
    ball = (k2 > 0) & (k2 < (period / 2)**2)
    response[0, 0, 0] = response[ball].mean()
    inside = np.zeros((period,) * 3)
    region = tuple(slice(0, c) for c in cells)
    inside[region] = 1.0
    total = np.fft.ifftn(response * np.fft.fftn(inside)).real
    return total - 3 * misfit * inside, region


# Isotropic medium: uniform inside, zero outside, same for two shapes
isotropic = (C11, C12, (C11 - C12) / 2)
for cells in ((16, 16, 16), (16, 16, 4)):
    field, region = embedded_trace(isotropic, cells)
    assert np.allclose(field[region], trace_layer, atol=1e-9)
    field[region] = 0.0
    assert np.max(np.abs(field)) < 1e-9


def weighted_trace(n):
    field, region = embedded_trace(dot_moduli, (n, n, n))
    local = field[region]
    s = np.sin(np.pi * (np.arange(n) + 0.5) / n)**2
    weight = s[:, None, None] * s[None, :, None] * s[None, None, :]
    return np.sum(weight * local) / np.sum(weight), local.mean()


# Cubic anisotropy: volume mean lies between soft and stiff directions
trace_cubic, mean_cubic = weighted_trace(16)
trace_coarse, _ = weighted_trace(12)
stiff_111 = (C11 + 2 * C12 + 4 * C44) / 3
trace_111 = misfit * ((C11 + 2 * C12) / stiff_111 - 3)
assert trace_111 < mean_cubic < trace_layer
# allowance for grid resolution and periodic images
assert abs(trace_cubic / trace_coarse - 1) < 0.05
shift_cubic = a_c * trace_cubic


# Sphere in a matrix of other stiffness, direction-averaged shear moduli
def bulk_shear(moduli):
    c11, c12, c44 = moduli
    return (c11 + 2 * c12) / 3, (c11 - c12 + 3 * c44) / 5


K_dot, mu_dot = bulk_shear(dot_moduli)
K_mat, mu_mat = bulk_shear(matrix_moduli)


def sphere_trace(mu_outside):
    return -12 * mu_outside * misfit / (3 * K_dot + 4 * mu_outside)


def radial_trace(K_out, mu_out):
    """Minimize radial elastic energy; sphere radius is one."""
    n, dr = 600, 0.02
    mid = (np.arange(n) + 0.5) * dr
    in_dot = mid < 1
    K = np.where(in_dot, K_dot, K_out)
    mu = np.where(in_dot, mu_dot, mu_out)
    lam = K - 2 * mu / 3
    grad = (np.eye(n + 1)[1:] - np.eye(n + 1)[:-1]) / dr
    hoop = (np.eye(n + 1)[1:] + np.eye(n + 1)[:-1]) / (2 * mid[:, None])
    grad, hoop = grad[:, 1:-1], hoop[:, 1:-1]
    vol = mid**2 * dr
    stress_r = (lam + 2 * mu)[:, None] * grad + (2 * lam)[:, None] * hoop
    stress_t = (2 * lam)[:, None] * grad + (4 * (lam + mu))[:, None] * hoop
    A = grad.T @ (vol[:, None] * stress_r) + hoop.T @ (vol[:, None] * stress_t)
    load = vol * 3 * K * misfit * in_dot
    u = np.linalg.solve(A, grad.T @ load + 2 * hoop.T @ load)
    trace = grad @ u + 2 * hoop @ u - 3 * misfit
    return np.sum((trace * vol)[in_dot]) / np.sum(vol[in_dot])


trace_same = sphere_trace(mu_dot)
trace_stiff = sphere_trace(mu_mat)
assert abs(radial_trace(K_dot, mu_dot) / trace_same - 1) < 0.005
assert abs(radial_trace(K_mat, mu_mat) / trace_stiff - 1) < 0.005
shift_same = a_c * trace_same
shift_stiff = a_c * trace_stiff


def finite_box(barrier, parities, basis=11, width=24.0):
    """Lowest energy for given parity (+1 or -1) along each axis."""
    size = basis**len(parities)
    kinetic_sum = np.zeros(1)
    overlap = np.ones((1, 1))
    j = np.arange(1, basis + 1)
    for parity in parities:
        k = (2 * j - 1 if parity > 0 else 2 * j) * np.pi / width
        minus, plus = k[:, None] - k[None, :], k[:, None] + k[None, :]
        P = side / width * (np.sinc(minus * side / (2 * np.pi))
                            + parity * np.sinc(plus * side / (2 * np.pi)))
        kinetic_sum = np.add.outer(kinetic_sum, kinetic * k**2).ravel()
        overlap = np.kron(overlap, P)
    H = np.diag(kinetic_sum + barrier) - barrier * overlap
    assert H.shape == (size, size)
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


def matched_well(barrier):
    """Even ground state from matching at the wall, equal masses."""
    z0 = side / 2 * np.sqrt(barrier / kinetic)
    top = min(z0, np.pi / 2)
    z = brentq(lambda x: x * np.sin(x) - np.sqrt(max(z0**2 - x**2, 0))
               * np.cos(x), 1e-9, top)
    return kinetic * (2 * z / side)**2


barrier = bare_offset - shift
barrier_low = bare_offset - shift_stiff
results = []
for V in (barrier, barrier_low):
    one_dim = matched_well(V)
    assert abs(finite_box(V, (1,), basis=40) - one_dim) < 2e-4
    ground = finite_box(V, (1, 1, 1))
    excited = finite_box(V, (-1, 1, 1))
    # separable potentials above and below the true one bound the energy
    assert 3 * matched_well(V / 3) < ground < 3 * one_dim
    assert abs(ground - finite_box(V, (1, 1, 1), basis=9)) < 1e-3
    assert ground < excited < V
    results.append((one_dim, ground, excited - ground))

# Nonparabolic band: closed form against a two-band matrix
E_nonpar = strained_gap / 2 * (np.sqrt(1 + 12 * E1 / strained_gap) - 1)
coupling = np.sqrt(strained_gap * 3 * E1)
two_band = np.linalg.eigvalsh([[0, coupling], [coupling, -strained_gap]])
assert abs(two_band[-1] - E_nonpar) < 1e-10

# Sizes at which confinement equals the layer strain shift
L_equal_1d = np.pi * np.sqrt(kinetic / shift)
L_equal_3d = np.sqrt(3) * L_equal_1d
assert abs(grid_energies_1d(L_equal_1d)[0] / shift - 1) < 1e-4
assert abs(3 * grid_energies_1d(L_equal_3d)[0] / shift - 1) < 1e-4
thermal = const.k * temperature / const.e


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (material values are rough)")
show("box side", side, "nm")
show("effective mass", mass_ratio, "m_e", 3)
show("misfit", 100 * misfit, "%")
show("deformation potential a_c", a_c, "eV")
print("dot C11, C12, C44:", *dot_moduli, "GPa")
print("matrix C11, C12, C44:", *matrix_moduli, "GPa")
show("unstrained conduction offset", bare_offset, "eV", 2)
show("strained gap", strained_gap, "eV", 2)
print("CONFINEMENT, HARD WALLS")
show("hbar^2/(2m)", kinetic, "eV nm^2", 4)
show("wave number pi/L", np.pi / side, "1/nm", 4)
show("E1 per dimension", 1e3 * E1, "meV")
show("E1 from 1D grid", 1e3 * levels_1d[0], "meV")
show("cube ground 3 E1", 3e3 * E1, "meV")
show("cube ground from 3D grid", 1e3 * levels_3d[0], "meV")
show("cube first excited 6 E1", 6e3 * E1, "meV")
show("E1 for side 9 nm", 1e3 * box_energy(9), "meV")
show("E1 for side 11 nm", 1e3 * box_energy(11), "meV")
print("STRAIN, LAYER FORMULA")
show("in-plane strain", -100 * misfit, "%", 2)
show("normal strain", 100 * ezz, "%", 2)
show("strain trace", 100 * trace_layer, "%", 2)
show("conduction-edge shift", shift, "eV", 3)
show("shift / E1", shift / E1, "", 2)
show("shift / (3 E1)", shift / (3 * E1), "", 2)
show("side where E1 equals shift", L_equal_1d, "nm", 2)
show("side where 3 E1 equals shift", L_equal_3d, "nm", 2)
print("NEGLECTED EFFECTS")
show("cubic moduli, cube: weighted trace", 100 * trace_cubic, "%", 2)
show("cubic moduli, cube: shift", shift_cubic, "eV", 3)
show("averaged shear modulus, dot", mu_dot, "GPa")
show("averaged shear modulus, matrix", mu_mat, "GPa")
show("bulk modulus, dot", K_dot, "GPa")
show("sphere, equal moduli: shift", shift_same, "eV", 3)
show("sphere, stiffer matrix: trace", 100 * trace_stiff, "%", 2)
show("sphere, stiffer matrix: shift", shift_stiff, "eV", 3)
for name, V, values in (("layer-shift barrier", barrier, results[0]),
                        ("stiff-matrix barrier", barrier_low, results[1])):
    show(name, V, "eV", 3)
    show("  1D ground, finite wall", 1e3 * values[0], "meV")
    show("  cube ground, finite wall", 1e3 * values[1], "meV")
    show("  cube level spacing, finite wall", 1e3 * values[2], "meV")
show("cube ground, nonparabolic, hard wall", 1e3 * E_nonpar, "meV")
show("temperature", temperature, "K", 0)
show("thermal energy kT", 1e3 * thermal, "meV")
print("tests ok")
```

Output:

```
INPUTS (material values are rough)
box side: 10.0 nm
effective mass: 0.060 m_e
misfit: 7.0 %
deformation potential a_c: -5.0 eV
dot C11, C12, C44: 85.0 45.0 40.0 GPa
matrix C11, C12, C44: 120.0 55.0 60.0 GPa
unstrained conduction offset: 0.90 eV
strained gap: 0.70 eV
CONFINEMENT, HARD WALLS
hbar^2/(2m): 0.6350 eV nm^2
wave number pi/L: 0.3142 1/nm
E1 per dimension: 62.7 meV
E1 from 1D grid: 62.7 meV
cube ground 3 E1: 188.0 meV
cube ground from 3D grid: 187.6 meV
cube first excited 6 E1: 376.0 meV
E1 for side 9 nm: 77.4 meV
E1 for side 11 nm: 51.8 meV
STRAIN, LAYER FORMULA
in-plane strain: -7.00 %
normal strain: 7.41 %
strain trace: -6.59 %
conduction-edge shift: 0.329 eV
shift / E1: 5.26
shift / (3 E1): 1.75
side where E1 equals shift: 4.36 nm
side where 3 E1 equals shift: 7.55 nm
NEGLECTED EFFECTS
cubic moduli, cube: weighted trace: -8.83 %
cubic moduli, cube: shift: 0.441 eV
averaged shear modulus, dot: 32.0 GPa
averaged shear modulus, matrix: 49.0 GPa
bulk modulus, dot: 58.3 GPa
sphere, equal moduli: shift: 0.444 eV
sphere, stiffer matrix: trace: -11.09 %
sphere, stiffer matrix: shift: 0.555 eV
layer-shift barrier: 0.571 eV
  1D ground, finite wall: 42.5 meV
  cube ground, finite wall: 127.4 meV
  cube level spacing, finite wall: 124.2 meV
stiff-matrix barrier: 0.345 eV
  1D ground, finite wall: 38.5 meV
  cube ground, finite wall: 114.6 meV
  cube level spacing, finite wall: 108.5 meV
cube ground, nonparabolic, hard wall: 154.1 meV
temperature: 300 K
thermal energy kT: 25.9 meV
tests ok
```
